## Changed gate capacitance and drive in a predistorted CMOS amplifier

**Question.** A CMOS amplifier has a gate capacitance that grows with the voltage swing. Its fifth-order predistorter was computed for the original device. What happens to the remaining gain and phase error if

1. the capacitance curvature $C_2$ rises by 25 % and the predistorter is held fixed,
2. $C_2$ falls by the same amount and the predistorter is held fixed,
3. $C_2$ rises as in case 1 and the predistorter is recomputed,
4. the drive amplitude is halved?

### From the circuit to the cubic model

Phasors follow $v(t)=\mathrm{Re}(Ve^{j\omega t})$, so a negative phase is a lag. Voltages are measured from the bias point. A source of resistance $R_s$ drives the gate, and the model assumes

$$C(v)=C_0+C_2v^2,\qquad i_d=g_mv+g_3v^3,\qquad g_3<0 .$$

The drain does not act back on the gate, and the envelope varies slowly enough for $\omega$ to be the carrier frequency throughout.

The gate charge is $C_0v+C_2v^3/3$. Since the fundamental of $v^3$ is $\tfrac34|V|^2V$, the source phasor is

$$V_s=V+j\omega R_s\left(C_0V+\tfrac14C_2|V|^2V\right).$$

Let $V_0$ be a reference gate amplitude, and define

$$\theta=\omega R_sC_0,\quad \kappa=\frac{C_2V_0^2}{C_0},\quad \gamma=-\frac{3g_3V_0^2}{4g_m},\quad x=\frac{V_s}{(1+j\theta)V_0}.$$

Solving for the gate voltage to third order gives

$$\frac{V}{V_0}=x-\frac{j\theta\kappa}{4(1+j\theta)}\,x|x|^2 .$$

Inserting this in the drain current, and dividing its fundamental by $g_mV_0$, gives

$$y=x+a\,x|x|^2,\qquad a=-\gamma-\frac{\kappa\theta(\theta+j)}{4(1+\theta^2)} .$$

This cubic map is taken as the amplifier from here on; the circuit's terms of fifth and higher order are dropped by premise. A positive $C_2$ makes both parts of $a$ more negative: a larger swing brings more compression and more lag.

### The predistorter and its remainder

Write $r=|x|^2$ and replace the amplifier input $x$ by $p=x\,g(r)$, with $g=1+br+cr^2$. The gain from $x$ to $y$ is

$$G=g\left(1+ar|g|^2\right)=1+(a+b)r+(c+ab+2a\,\mathrm{Re}\,b)r^2+O(r^3).$$

The first bracket vanishes for $b=-a$. The second then requires $c=a^2+2a\,\mathrm{Re}\,a=2a^2+|a|^2$. Hence

$$p=x-a\,x|x|^2+(2a^2+|a|^2)\,x|x|^4 .$$

With $\alpha=\mathrm{Re}\,a$ and $\beta=\mathrm{Im}\,a$, the next order gives

$$G-1=e\,r^3+O(r^4),\qquad e=a\left(8\alpha^2+3a^2+|a|^2\right),$$

so the output error $y-x$ is of order $|x|^7$.

### Prediction by reasoning

**Cases 1 and 2: predistorter held.** Let $a$ change to $a+\delta a$ while $g$ stays fixed. The gain changes by

$$\Delta G=\delta a\,r\,g|g|^2=\delta a\,r\left[1-(a+2\alpha)r+O(r^2)\right].$$

The first equality holds without expansion. Because $\delta a$ is proportional to $\delta C_2$, so is $\Delta G$: equal steps up and down give opposite changes. To leading order, $\Delta G=\delta a\,r$. A rise in $C_2$ therefore lowers the gain and adds lag, while a fall does the reverse. The error returns at third order in the output, because the old predistorter cancels the old $a$.

**Case 3: predistorter recomputed.** Third and fifth order cancel again, so the question is how $|e|$ changes. With $\xi=\alpha^2$ and $\eta=\beta^2$,

$$|e|^2=4(\xi+\eta)\,Q,\qquad Q=(6\xi-\eta)^2+9\xi\eta .$$

Let $0<\eta\le\xi$. Then $|e|^2$ grows with $\xi$, because $\partial Q/\partial\xi=3[4(6\xi-\eta)+3\eta]$ is positive. Its derivative with respect to $\eta$ is $4[Q-(\xi+\eta)(3\xi-2\eta)]$. This is positive too, because $Q>(5\xi)^2$ while the subtracted product is at most $6\xi^2$. If $|\beta|<|\alpha|$ after the change, growth of both parts thus increases $|e|$.

Let $|\alpha|$ grow by the factor $s_\alpha$ and $|\beta|$ by $s_\beta$. The compression $\gamma$ does not depend on $C_2$, so $s_\alpha<s_\beta$. Since $|e|$ is of third degree in $(\alpha,\beta)$, its growth factor lies between $s_\alpha^3$ and $s_\beta^3$.

**Case 4: half drive.** Halving $|x|$ divides $r$ by 4. With a matched predistorter the relative error $|G-1|$ falls by $2^6$ to leading order. The change $|\Delta G|$ caused by a mismatch falls by only $2^2$ to that order.

### Calculation

The assumed model parameters are $R_s=$ 50 Ω, $C_0=$ 1 pF, $C_2=$ 2 pF/V², $g_m=$ 100 mA/V and $g_3=$ −50 mA/V³. The carrier frequency is 3 GHz, and full drive, $|x|=1$, corresponds to $V_0=$ 0.3 V. These give

- $\theta=$ 0.942, $\kappa=$ 0.180 and $\gamma=$ 0.0338;
- $\alpha=$ −0.0549 and $\beta=$ −0.0225.

At full drive the matched predistorter leaves a real part of $G-1$ of −0.194 % and an imaginary part of −0.134 %. The leading term $e$ alone gives −0.177 % and −0.120 %.

For cases 1 and 2 the full-drive changes, in percent of the linear gain, are:

| Change, predistorter held | Re, leading order | Re, full | Im, leading order | Im, full |
|---|---:|---:|---:|---:|
| $C_2$ up by 25 % | −0.529 | −0.620 | −0.562 | −0.692 |
| $C_2$ down by 25 % | 0.529 | 0.620 | 0.562 | 0.692 |

The signs are as predicted. The full changes have a larger magnitude than the leading estimates because the predistorter expands the drive, $|g|>1$, and the change carries the factor $|g|^3$.

The total errors are not symmetric. The original remainder has negative real and imaginary parts, so it adds to the change in case 1 and opposes it in case 2. The magnitude $|G-1|$ becomes 1.16 % in case 1 and 0.702 % in case 2, against 0.236 % before the change.

For case 3, $s_\alpha^3=$ 1.32 and $s_\beta^3=$ 1.95. The leading coefficient grows by the factor 1.34, and the full error by 1.36. Both lie in the predicted interval. Recomputing the predistorter reduces the error of case 1 by a factor of 3.62.

For case 4, halving the drive reduces the matched error by a factor of 69.0, compared with the leading prediction $2^6$. With $C_2$ raised and the predistorter held, $|\Delta G|$ falls by a factor of 4.62, compared with $2^2$. Both factors exceed their leading values through the higher powers of $r$, which weigh more at full drive.

**Answer.** In this model, a rise in $C_2$ with a fixed predistorter causes gain loss and lag, and an equal fall causes the opposite changes. Recomputing the coefficients restores the seventh-order remainder, with a larger coefficient for the larger $C_2$. Halving the drive reduces that matched remainder by a larger factor than it reduces the change caused by a mismatch.